# Why alumina growth per cycle falls on heating at fixed methyl density: a numerical check

```python
# Result under test: for trimethylaluminium saturating hydroxylated alumina,
#     a = (m + h) / 3,   so   da/dh = 1/3 when m is fixed,
# a = aluminium adsorbed, m = methyl retained, h = hydroxyl reacted (per area).
# The precursor pulse is taken to last until no hydroxyl is left, so h is also
# the hydroxyl present before the pulse. Heating lowers it by loss of water
# from hydroxyl pairs whose barriers are
# uniformly spread from E_low to E_high; N is the number of escape attempts:
#     h(T) = h0 * (E_high - T*(ln N + gamma)) / (E_high - E_low).
# T is an energy (Boltzmann constant = 1). Units: eV and angstrom (A).
# h(T) is compared with direct averages of the survival probability, and an
# atom balance gives the whole-cycle ratios. Every simulated event obeys
# 3a = m + h, so the event counting tests only whether the surface ends at the
# methyl cap with no hydroxyl left, for an unlimited supply of Al-O pairs.
import random
import numpy as np
import sympy as sp
from scipy import constants

random.seed(12)

# ---------- chosen model parameters ----------
methyl = 0.050            # retained methyl, 1/A^2
oh_full = 0.120           # hydroxyl after water pulse, 1/A^2
E_low, E_high = 1.0, 2.2  # barrier range, eV
attempts = 1.0e14
T_cold, T_hot = 0.040, 0.050
film_al_density = 0.035   # aluminium in film, 1/A^3
patch_area = 1.0e5        # simulated patch, A^2
methyl_radius = 2.0       # disc radius, A
kelvin_per_eV = constants.e / constants.k


def hydroxyl_formula(T):
    return oh_full * (E_high - T * (np.log(attempts) + np.euler_gamma)) / (
        E_high - E_low)


def hydroxyl_direct(T, points=200000):
    """Average survival after repeated independent escape attempts."""
    step = (E_high - E_low) / points
    barrier = E_low + (np.arange(points) + 0.5) * step
    escape = np.exp(-barrier / T)
    return oh_full * np.mean(np.exp(attempts * np.log1p(-escape)))


def saturate(hydroxyls, cap, bare_route, exchange_weight):
    """Random events until none is possible; returns Al, methyl, OH counts."""
    al, me, oh = 0, 0, hydroxyls
    while True:
        moves, weights = [], []
        if oh >= 1 and me + 2 <= cap:      # bind at OH, release one methane
            moves.append((1, 2, -1))
            weights.append(1.0)
        if bare_route and me + 3 <= cap:   # split on Al-O, keep all methyls
            moves.append((1, 3, 0))
            weights.append(1.0)
        if oh >= 1 and me >= 1:            # bound methyl takes H from an OH
            moves.append((0, -1, -1))
            weights.append(exchange_weight)
        if not moves:
            return al, me, oh
        change = random.choices(moves, weights)[0]
        al += change[0]
        me += change[1]
        oh += change[2]


# ---------- loss of hydroxyl on heating ----------
for T in (T_cold, 0.045, T_hot):
    assert abs(hydroxyl_direct(T) / hydroxyl_formula(T) - 1) < 1e-4
h_cold, h_hot = hydroxyl_direct(T_cold), hydroxyl_direct(T_hot)
a_cold, a_hot = (methyl + h_cold) / 3, (methyl + h_hot) / 3
slope_T = -oh_full * (np.log(attempts) + np.euler_gamma) / (
    3 * (E_high - E_low))

# ---------- event simulation: end state of the surface ----------
cap = round(methyl * patch_area)
H_cold, H_hot = round(h_cold * patch_area), round(h_hot * patch_area)
runs = {}
for label, H in (("cold", H_cold), ("hot", H_hot)):
    for weight in (0.1, 1.0, 10.0):
        al, me, oh = saturate(H, cap, True, weight)
        assert oh == 0 and cap - me <= 2
        assert abs(al - (cap + H) / 3) < 0.7   # at most two methyls short
        if weight == 1.0:
            runs[label] = (al, me)
al_cold, al_hot = runs["cold"][0], runs["hot"][0]
slope_sim = (al_cold - al_hot) / (H_cold - H_hot)
assert abs(slope_sim - 1 / 3) < 0.7 / (H_cold - H_hot)
slope_T_sim = (al_hot - al_cold) / patch_area / (T_hot - T_cold)
assert abs(slope_T_sim / slope_T - 1) < 0.005  # whole-atom counting error

# ---------- binding only at hydroxyls ----------
H_small, H_medium = cap // 5, 2 * cap // 5
al_small, me_small, _ = saturate(H_small, cap, False, 1e-9)
al_medium, me_medium, _ = saturate(H_medium, cap, False, 1e-9)
slope_scarce = (al_medium - al_small) / (H_medium - H_small)
assert abs(slope_scarce - 1) < 0.01 and me_medium < cap - 2
al_slow, me_slow, _ = saturate(H_cold, cap, False, 1e-9)
assert cap - me_slow <= 2 and abs(al_slow - (cap + H_cold) / 3) < 0.7
al_fast, me_fast, _ = saturate(H_cold, cap, False, 1.0)
assert me_fast < cap - 2 and al_fast < al_slow

# Enumerate species that lost one, two or three methyls, for 12 retained.
possible_h = [n1 + 2 * (12 - 2 * n1) + 3 * n3
              for n1 in range(7) for n3 in range(5)]
assert min(possible_h) == 12 // 2

# ---------- whole-cycle atom balance ----------
# Columns: Al(CH3)3, H2O, Al2O3, CH4. Rows: Al, C, H, O.
atoms = sp.Matrix([[1, 0, -2, 0], [3, 0, 0, -1],
                   [9, 2, 0, -4], [0, 1, -3, 0]])
kernel = atoms.nullspace()
assert len(kernel) == 1
reaction = kernel[0] / kernel[0][0]
water_per_al, methane_per_al = float(reaction[1]), float(reaction[3])
for al, H, me in ((al_cold, H_cold, runs["cold"][1]),
                  (al_hot, H_hot, runs["hot"][1])):
    assert abs((H + me) / al - methane_per_al) < 1e-12

# ---------- mixture of one-exchange and two-exchange species ----------
mixtures = []
for h in (h_cold, h_hot):
    mix = np.linalg.solve([[1, 2], [2, 1]], [h, methyl])
    assert np.allclose(mix, [(2 * methyl - h) / 3, (2 * h - methyl) / 3])
    assert min(mix) > 0 and abs(sum(mix) - (methyl + h) / 3) < 1e-12
    mixtures.append(mix)
mix_change = np.linalg.solve([[1, 2], [2, 1]], [-3, 0])
assert np.allclose(mix_change, [1, -2])

# ---------- close-packed disc limit, checked by counting centres ----------
packing_limit = 1 / (2 * np.sqrt(3) * methyl_radius**2)
i, j = np.meshgrid(np.arange(-250, 251), np.arange(-250, 251))
x = 2 * methyl_radius * (i + 0.5 * j)
y = np.sqrt(3) * methyl_radius * j
count_radius = 400.0
counted = np.sum(x**2 + y**2 < count_radius**2) / (np.pi * count_radius**2)
assert abs(counted / packing_limit - 1) < 0.005  # finite circle edge
assert methyl < packing_limit

# ---------- contrasts ----------
a_hot_less_methyl = (0.9 * methyl + h_hot) / 3
exchanges_cold = h_cold / a_cold
exchanges_hot = h_hot / a_hot
a_hot_fixed_exchange = h_hot / exchanges_cold
assert a_hot_fixed_exchange < a_hot

print(f"methyl density m: {methyl:.4f} 1/A^2")
print(f"methyl disc radius: {methyl_radius:.1f} A")
print(f"close-packed methyl limit: {packing_limit:.4f} 1/A^2")
print(f"full hydroxyl density h0: {oh_full:.4f} 1/A^2")
print(f"barrier range: {E_low:.1f} to {E_high:.1f} eV")
print(f"attempts N: {attempts:.1e} (no unit)")
print(f"ln N + gamma: {np.log(attempts) + np.euler_gamma:.3f} (no unit)")
for name, T, h, a, mix in (
        ("cold", T_cold, h_cold, a_cold, mixtures[0]),
        ("hot", T_hot, h_hot, a_hot, mixtures[1])):
    front = T * (np.log(attempts) + np.euler_gamma)
    print(f"{name} T: {T:.3f} eV = {T * kelvin_per_eV:.0f} K")
    print(f"{name} depletion front: {front:.3f} eV")
    print(f"{name} hydroxyl h: {h:.5f} 1/A^2")
    print(f"{name} aluminium a: {a:.5f} 1/A^2")
    print(f"{name} one-exchange n1: {mix[0]:.5f} 1/A^2")
    print(f"{name} two-exchange n2: {mix[1]:.5f} 1/A^2")
    print(f"{name} exchanges per Al: {h / a:.3f} (no unit)")
    print(f"{name} growth per cycle: {a / film_al_density:.3f} A")
print(f"film Al number density: {film_al_density:.3f} 1/A^3")
print(f"hydroxyl lost on heating: {h_cold - h_hot:.5f} 1/A^2")
print(f"aluminium lost on heating: {a_cold - a_hot:.5f} 1/A^2")
print(f"relative growth loss: {100 * (1 - a_hot / a_cold):.1f} %")
print(f"da/dT formula: {slope_T:.4f} 1/(A^2 eV)")
print(f"da/dT simulation: {slope_T_sim:.4f} 1/(A^2 eV)")
print(f"patch area: {patch_area:.0f} A^2; methyl cap: {cap} groups")
print(f"simulation cold: OH {H_cold}, Al {al_cold}, methyl {runs['cold'][1]}")
print(f"simulation hot: OH {H_hot}, Al {al_hot}, methyl {runs['hot'][1]}")
print(f"simulated Al lost per OH lost: {slope_sim:.5f} (no unit)")
print(f"OH-only, scarce: OH {H_small}, Al {al_small}, methyl {me_small}")
print(f"OH-only, scarce: OH {H_medium}, Al {al_medium}, methyl {me_medium}")
print(f"OH-only scarce slope: {slope_scarce:.3f} Al per OH")
print(f"OH-only cold, slow exchange run to completion: Al {al_slow}, methyl {me_slow}")
print(f"OH-only cold, equal weights, one random run: Al {al_fast}, methyl {me_fast}")
print(f"cycle balance: {water_per_al:.1f} water per Al")
print(f"cycle balance: {methane_per_al:.1f} methane per Al")
print(f"change of n1, n2 for 3 OH lost: {mix_change[0]:+.0f}, "
      f"{mix_change[1]:+.0f} atoms")
print(f"hot a with 10% less methyl: {a_hot_less_methyl:.5f} 1/A^2")
print(f"hot a at fixed exchanges per Al: {a_hot_fixed_exchange:.5f} 1/A^2")
print("all tests passed")
```

It prints:

```
methyl density m: 0.0500 1/A^2
methyl disc radius: 2.0 A
close-packed methyl limit: 0.0722 1/A^2
full hydroxyl density h0: 0.1200 1/A^2
barrier range: 1.0 to 2.2 eV
attempts N: 1.0e+14 (no unit)
ln N + gamma: 32.813 (no unit)
cold T: 0.040 eV = 464 K
cold depletion front: 1.313 eV
cold hydroxyl h: 0.08875 1/A^2
cold aluminium a: 0.04625 1/A^2
cold one-exchange n1: 0.00375 1/A^2
cold two-exchange n2: 0.04250 1/A^2
cold exchanges per Al: 1.919 (no unit)
cold growth per cycle: 1.321 A
hot T: 0.050 eV = 580 K
hot depletion front: 1.641 eV
hot hydroxyl h: 0.05593 1/A^2
hot aluminium a: 0.03531 1/A^2
hot one-exchange n1: 0.01469 1/A^2
hot two-exchange n2: 0.02062 1/A^2
hot exchanges per Al: 1.584 (no unit)
hot growth per cycle: 1.009 A
film Al number density: 0.035 1/A^3
hydroxyl lost on heating: 0.03281 1/A^2
aluminium lost on heating: 0.01094 1/A^2
relative growth loss: 23.6 %
da/dT formula: -1.0938 1/(A^2 eV)
da/dT simulation: -1.0940 1/(A^2 eV)
patch area: 100000 A^2; methyl cap: 5000 groups
simulation cold: OH 8875, Al 4625, methyl 5000
simulation hot: OH 5593, Al 3531, methyl 5000
simulated Al lost per OH lost: 0.33333 (no unit)
OH-only, scarce: OH 1000, Al 1000, methyl 2000
OH-only, scarce: OH 2000, Al 2000, methyl 4000
OH-only scarce slope: 1.000 Al per OH
OH-only cold, slow exchange run to completion: Al 4625, methyl 5000
OH-only cold, equal weights, one random run: Al 4502, methyl 4631
cycle balance: 1.5 water per Al
cycle balance: 3.0 methane per Al
change of n1, n2 for 3 OH lost: +1, -2 atoms
hot a with 10% less methyl: 0.03364 1/A^2
hot a at fixed exchanges per Al: 0.02915 1/A^2
all tests passed
```
